# Piezoelectric acoustic-phonon mobility in a III-V conduction band: verification in Python

```python
"""
Mobility limited by unscreened piezoelectric acoustic phonons, zincblende
crystal, nondegenerate parabolic band, equipartition. Result under test:
  mu = 16 sqrt(2 pi) hbar^2 eps / (3 e K2 m^(3/2) sqrt(kB T))
  K2 = (e14^2/eps) * (12/(35 c_l) + 16/(35 c_t))
m: electron mass, eps: static permittivity, e14: piezoelectric constant,
c_l, c_t: longitudinal and transverse elastic moduli (density * speed^2).
SI units inside; material inputs are rough typical values for GaAs.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import gamma

e, hbar, kB, eps0 = sc.e, sc.hbar, sc.k, sc.epsilon_0
mass_ratio, eps_r, eps_inf_r, e14 = 0.067, 12.9, 10.9, 0.16
C11, C12, C44, density = 119e9, 54e9, 60e9, 5320.0
deformation_eV, phonon_eV, gap_eV = 7.0, 0.036, 1.5
n_el, n_imp, T0 = 2e19, 5e19, 40.0
m, eps = mass_ratio * sc.m_e, eps_r * eps0
# isotropic moduli from the spherical average of the stiffness tensor
c_l = (3 * C11 + 2 * C12 + 4 * C44) / 5
c_t = (C11 - C12 + 3 * C44) / 5
v_l, v_t = np.sqrt(c_l / density), np.sqrt(c_t / density)
compliance = 12 / (35 * c_l) + 16 / (35 * c_t)
K2 = e14**2 / eps * compliance


def legendre(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def mu_formula(T):
    return (16 * np.sqrt(2 * np.pi) * hbar**2 * eps
            / (3 * e * K2 * m**1.5 * np.sqrt(kB * T)))


# --- Potential of a lattice wave: check Gauss's law symbolically
r = sp.symbols("x y z", real=True)
qs_ = sp.symbols("q1 q2 q3", real=True)
a_ = sp.symbols("a1 a2 a3", real=True)
pz, ep = sp.symbols("pz ep", positive=True)
wave = sp.cos(sum(q * x for q, x in zip(qs_, r)))
u = [a * wave for a in a_]
P = [pz * (sp.diff(u[(i + 2) % 3], r[(i + 1) % 3])
           + sp.diff(u[(i + 1) % 3], r[(i + 2) % 3])) for i in range(3)]
w_dot_a = 2 * sum(qs_[(i + 1) % 3] * qs_[(i + 2) % 3] * a_[i]
                  for i in range(3)) / sum(q**2 for q in qs_)
phi = pz / ep * w_dot_a * wave
div_D = sum(sp.diff(P[i] - ep * sp.diff(phi, r[i]), r[i]) for i in range(3))
assert sp.simplify(div_D) == 0


# --- Directional coupling from the Christoffel matrix
def sphere(nz, nphi):
    z, wz = legendre(-1, 1, nz)
    p = (np.arange(nphi) + 0.5) * 2 * np.pi / nphi
    Z, F = np.meshgrid(z, p, indexing="ij")
    R = np.sqrt(1 - Z**2)
    pts = np.stack([R * np.cos(F), R * np.sin(F), Z], axis=-1).reshape(-1, 3)
    return pts, np.repeat(wz / 2 / nphi, nphi)


def christoffel(n, stiff):
    c11, c12, c44 = stiff
    G = (c12 + c44) * n[..., :, None] * n[..., None, :]
    for i in range(3):
        G[..., i, i] = c44 + (c11 - c44) * n[..., i]**2
    return G


def coupling_vector(n):
    x, y, z = n[..., 0], n[..., 1], n[..., 2]
    return 2 * np.stack([y * z, z * x, x * y], axis=-1)


def coupling(n, stiff):
    w = coupling_vector(n)
    sol = np.linalg.solve(christoffel(n, stiff), w[..., None])[..., 0]
    return np.sum(w * sol, axis=-1)


isotropic, cubic = (c_l, c_l - 2 * c_t, c_t), (C11, C12, C44)
dirs, dir_w = sphere(40, 80)
_, modes = np.linalg.eigh(christoffel(dirs, isotropic))
strength = np.einsum("ni,nij->nj", coupling_vector(dirs), modes)**2
avg_l = dir_w @ strength[:, 2]
avg_t = dir_w @ (strength[:, 0] + strength[:, 1])
assert abs(avg_l - 12 / 35) < 1e-9 and abs(avg_t - 16 / 35) < 1e-9
S_iso = dir_w @ coupling(dirs, isotropic)
S_cub = dir_w @ coupling(dirs, cubic)
assert abs(S_iso / compliance - 1) < 1e-9


# --- Angular Boltzmann problem: integrate over pairs of directions k, k'
def angular_problem(stiff):
    k, wk = sphere(16, 32)
    e2 = np.stack([-k[:, 1], k[:, 0], 0 * k[:, 0]], axis=-1)
    e2 /= np.linalg.norm(e2, axis=1)[:, None]
    e1 = np.cross(e2, k)
    loc, wl = sphere(14, 24)
    k2 = (loc[None, :, 0, None] * e1[:, None] + loc[None, :, 1, None]
          * e2[:, None] + loc[None, :, 2, None] * k[:, None])
    d = k2 - k[:, None]
    length = np.linalg.norm(d, axis=-1)
    S = coupling(d / length[..., None], stiff)
    weight = 0.5 * wk[:, None] * wl[None] * S / length**2

    def basis(v):
        x, y, z = v[..., 0], v[..., 1], v[..., 2]
        return np.stack([x, x**3, x**5, x * y**2 * z**2])
    diff = basis(k2) - basis(k)[:, :, None]
    D = np.einsum("anm,bnm,nm->ab", diff, diff, weight, optimize=True)
    b = basis(k) @ (wk * k[:, 0])
    gain = (b @ np.linalg.solve(D, b)) * D[0, 0] / b[0]**2
    return D[0, 0], gain


D_iso, gain_iso = angular_problem(isotropic)
D_cub, gain_cub = angular_problem(cubic)
# the trial function proportional to k sees only the mean coupling
assert abs(D_iso / (S_iso / 6) - 1) < 1e-7
assert abs(D_cub / (S_cub / 6) - 1) < 1e-3

# --- Total rate diverges logarithmically, momentum rate does not (k = 1)
momentum = quad(lambda c: 0.5 * (1 - c) / (2 - 2 * c), -1, 1)[0]
log_ratios = []
for cut in (0.1, 0.01):
    total = quad(lambda c: 0.5 / (2 - 2 * c), -1, 1 - cut**2 / 2,
                 limit=200)[0]
    log_ratios.append(total / momentum)
    assert abs(log_ratios[-1] - np.log(2 / cut)) < 1e-6

# --- Elastic mobility by quadrature over scattering angle and energy
# kernel(q, T) = volume * squared matrix element, both phonon processes
ys, yw = legendre(0, 6.5, 80)
Ls, Lw = legendre(0, 20, 200)


def elastic_mobility(T, kernel, extra_rate=0.0):
    k = np.sqrt(2 * m * kB * T) * ys / hbar
    q = 2 * k[:, None] * np.exp(-Ls)[None]
    angular = (q**4 * kernel(q, T)) @ Lw / (4 * k**4)
    rate = 2 * np.pi / hbar * m * k / (2 * np.pi**2 * hbar**2) * angular
    tau = 1 / (rate + extra_rate)
    mean = np.sum(yw * 2 * ys**4 * np.exp(-ys**2) * tau) / gamma(2.5)
    return e * mean / m


def screen2(T, n):
    return e**2 * n / (eps * kB * T)


def piezo(q, T):
    return e**2 * e14**2 / eps**2 * S_iso * kB * T / q**2


def piezo_screened(n):
    return lambda q, T: piezo(q, T) * (q**2 / (q**2 + screen2(T, n)))**2


def deformation(q, T):
    return (deformation_eV * e)**2 * kB * T / c_l + 0 * q


def impurity(q, T):
    return n_imp * (e**2 / (eps * (q**2 + screen2(T, n_el))))**2


def optical_rate(T):
    """Absorption rate of a slow electron, polar optical phonons."""
    omega = phonon_eV * e / hbar
    contrast = (1 / eps_inf_r - 1 / eps_r) / eps0
    k_final = np.sqrt(2 * m * omega / hbar)
    number = 1 / np.expm1(hbar * omega / (kB * T))
    return e**2 * omega * m * contrast * number / (
        2 * np.pi * hbar**2 * k_final)


def total_mobility(T):
    return elastic_mobility(
        T, lambda q, t: piezo_screened(n_el)(q, t) + deformation(q, t)
        + impurity(q, t), optical_rate(T))


def slope(function, T):
    return np.log(function(1.02 * T) / function(T / 1.02)) / (
        2 * np.log(1.02))


for T in (20.0, 40.0, 80.0):
    assert abs(elastic_mobility(T, piezo) / mu_formula(T) - 1) < 1e-6
slope_elastic = slope(lambda T: elastic_mobility(T, piezo), T0)
assert abs(slope_elastic + 0.5) < 1e-6


# --- Inelastic Boltzmann equation, true phonon energies and Bose numbers
# units hbar = m = kB T = 1; trial functions k * |k|^p, p = 0..3
def inelastic_ratio(sound):
    """Mobility over the closed formula; sound = [(weight, speed), ...]."""
    q, wq = legendre(0, 18, 160)
    y, wy = legendre(0, 6.5, 120)
    q, y = q[:, None], y[None]
    D = np.zeros((4, 4))
    for share, s in sound:
        x = s * q
        bose = x / np.expm1(x) if s > 0 else np.ones_like(q)
        p1, p2 = s - q / 2, s + q / 2
        k1, k2 = np.sqrt(p1**2 + 2 * y**2), np.sqrt(p2**2 + 2 * y**2)
        par = np.stack([p1 * k1**p - p2 * k2**p for p in range(4)])
        perp = np.stack([np.sqrt(2) * y * (k1**p - k2**p)
                         for p in range(4)])
        weight = (share / (2 * np.pi) * wq[:, None] * bose / q
                  * np.exp(-p1**2 / 2) / np.sqrt(2 * np.pi)
                  * wy[None] * 2 * y * np.exp(-y**2) / 3)
        for f in (par, perp):
            D += np.einsum("aij,bij,ij->ab", f, f, weight, optimize=True)
    b = np.array([2**((p + 2) / 2) * gamma((p + 5) / 2) / gamma(1.5) / 3
                  for p in range(4)])
    return (b @ np.linalg.solve(D, b)) / (16 * np.sqrt(2 * np.pi) / 3)


def real_ratio(T):
    unit = np.sqrt(kB * T / m)
    share_l = 12 / (35 * c_l) / compliance
    return inelastic_ratio([(share_l, v_l / unit), (1 - share_l, v_t / unit)])


assert abs(inelastic_ratio([(1.0, 0.0)]) - 1) < 1e-5
ratio_T0, ratio_1K = real_ratio(T0), real_ratio(1.0)
assert abs(ratio_T0 - 1) < 0.01
deviation_growth = (real_ratio(2.5) - 1) / (real_ratio(10.0) - 1)
assert abs(deviation_growth / 4 - 1) < 0.15
slope_inelastic = slope(lambda T: mu_formula(T) * real_ratio(T), T0)
assert abs(slope_inelastic + 0.5) < 0.01

# --- Worked example
mu0 = mu_formula(T0)
kT = kB * T0
k_th = np.sqrt(2 * m * kT) / hbar
rate_th = e**2 * K2 * m * kT / (2 * np.pi * eps * hbar**3 * k_th)
Nc = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5
nonparabolic = (1 - mass_ratio)**2 / gap_eV
print("INPUTS (rough typical GaAs)")
print(f"mass {mass_ratio} m_e; static, high-freq. eps {eps_r}, {eps_inf_r}")
print(f"e14 {e14} C/m2; density {density:.0f} kg/m3")
print(f"C11, C12, C44: {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"deformation potential {deformation_eV} eV; gap {gap_eV} eV")
print(f"optical phonon energy {phonon_eV*1e3:.0f} meV")
print(f"electrons {n_el/1e6:.1e}, impurities {n_imp/1e6:.1e} cm^-3")
print("COUPLING")
print(f"c_l, c_t: {c_l/1e9:.1f}, {c_t/1e9:.1f} GPa")
print(f"sound speeds l, t: {v_l:.0f}, {v_t:.0f} m/s")
print(f"mode averages l, t: {avg_l:.6f}, {avg_t:.6f}")
print(f"longitudinal share of rate: {12/(35*c_l)/compliance:.3f}")
print(f"K2: {K2:.3e} (dimensionless)")
print(f"PIEZOELECTRIC LIMIT AT {T0:.0f} K")
print(f"kB T: {kT/e*1e3:.3f} meV")
print(f"wave number at E = kB T: {k_th*1e-9:.4f} nm^-1")
print(f"relaxation time at E = kB T: {1e12/rate_th:.2f} ps")
print(f"averaged relaxation time: {mu0*m/e*1e12:.2f} ps")
print(f"mobility, formula: {mu0*1e4:.4e} cm2/Vs = {mu0:.2f} m2/Vs")
print(f"mobility, quadrature: {elastic_mobility(T0, piezo)*1e4:.4e} cm2/Vs")
print(f"d ln mu/d ln T, elastic quadrature: {slope_elastic:.6f}")
print(f"d ln mu/d ln T, inelastic solution: {slope_inelastic:.6f}")
print(f"total/momentum rate, cutoff 0.1k, 0.01k: "
      f"{log_ratios[0]:.3f}, {log_ratios[1]:.3f}")
print("MOBILITIES in cm2/Vs: T/K, piezo, deform., impurity, optical, all")
for T in (20.0, 40.0, 80.0):
    row = [mu_formula(T), elastic_mobility(T, deformation),
           elastic_mobility(T, impurity), e / (m * optical_rate(T)),
           total_mobility(T)]
    print(f"{T:.0f}  " + "  ".join(f"{v*1e4:.3e}" for v in row))
print("d ln mu/d ln T of all mechanisms at 20, 40, 80 K: "
      + ", ".join(f"{slope(total_mobility, T):.2f}" for T in (20., 40., 80.)))
print("NEGLECTED EFFECTS (40 K unless stated)")
print(f"mean coupling, cubic/isotropic elasticity: {S_cub/S_iso:.4f}")
print(f"mobility gain, full angular solution, isotropic: {gain_iso:.5f}")
print(f"mobility gain, full angular solution, cubic: {gain_cub:.5f}")
print(f"inelastic/formula mobility: {ratio_T0:.6f}; at 1 K: {ratio_1K:.4f}")
print(f"growth of that deviation from 10 K to 2.5 K: {deviation_growth:.3f}")
print(f"phonon energy/kB T at q = 2k, l, t: {2*hbar*v_l*k_th/kT:.3f}, "
      f"{2*hbar*v_t*k_th/kT:.3f}")
print(f"screening length: {1e9/np.sqrt(screen2(T0, n_el)):.0f} nm")
for n in (n_el, 1e21):
    gain = elastic_mobility(T0, piezo_screened(n)) / mu0
    print(f"screened/unscreened mobility, n = {n/1e6:.0e} cm^-3: {gain:.4f}")
print(f"electron density/band density of states: {n_el/Nc:.2e}")
print(f"mass rise by nonparabolicity at E = 3 kB T: "
      f"{200*nonparabolic*3*kT/e:.2f} %")
print(f"field where drift speed = v_t: {v_t/mu0/100:.3f} V/cm")
print("checks complete")
```

Output:

```
INPUTS (rough typical GaAs)
mass 0.067 m_e; static, high-freq. eps 12.9, 10.9
e14 0.16 C/m2; density 5320 kg/m3
C11, C12, C44: 119, 54, 60 GPa
deformation potential 7.0 eV; gap 1.5 eV
optical phonon energy 36 meV
electrons 2.0e+13, impurities 5.0e+13 cm^-3
COUPLING
c_l, c_t: 141.0, 49.0 GPa
sound speeds l, t: 5148, 3035 m/s
mode averages l, t: 0.342857, 0.457143
longitudinal share of rate: 0.207
K2: 2.636e-03 (dimensionless)
PIEZOELECTRIC LIMIT AT 40 K
kB T: 3.447 meV
wave number at E = kB T: 0.0779 nm^-1
relaxation time at E = kB T: 28.73 ps
averaged relaxation time: 43.23 ps
mobility, formula: 1.1348e+06 cm2/Vs = 113.48 m2/Vs
mobility, quadrature: 1.1348e+06 cm2/Vs
d ln mu/d ln T, elastic quadrature: -0.500000
d ln mu/d ln T, inelastic solution: -0.500355
total/momentum rate, cutoff 0.1k, 0.01k: 2.996, 5.298
MOBILITIES in cm2/Vs: T/K, piezo, deform., impurity, optical, all
20  1.605e+06  8.791e+06  5.538e+05  3.954e+12  3.586e+05
40  1.135e+06  3.108e+06  1.301e+06  1.151e+08  4.280e+05
80  8.024e+05  1.099e+06  3.147e+06  6.180e+05  2.161e+05
d ln mu/d ln T of all mechanisms at 20, 40, 80 K: 0.55, -0.09, -2.25
NEGLECTED EFFECTS (40 K unless stated)
mean coupling, cubic/isotropic elasticity: 0.8642
mobility gain, full angular solution, isotropic: 1.00174
mobility gain, full angular solution, cubic: 1.00181
inelastic/formula mobility: 1.000354; at 1 K: 1.0154
growth of that deviation from 10 K to 2.5 K: 4.106
phonon energy/kB T at q = 2k, l, t: 0.153, 0.090
screening length: 351 nm
screened/unscreened mobility, n = 2e+13 cm^-3: 1.0027
screened/unscreened mobility, n = 1e+15 cm^-3: 1.0749
electron density/band density of states: 9.44e-04
mass rise by nonparabolicity at E = 3 kB T: 1.20 %
field where drift speed = v_t: 0.267 V/cm
checks complete
```
